# Image and grid errors in untruncated monolayer \(G_0W_0\) gaps: verification in Python

```python
# Long-wavelength part of the G0W0 gap of a polarizable sheet repeated with period L.
# Result under test: gap = E0 + e2*int dq f(q) u(q), u = q W/(2 pi), f = exp(-sigma^2 q^2).
# isolated u = 1/(1+x), x = r0 q; stack (kz averaged) u = (1+2x coth(qL)+x^2)^(-1/2).
# dL = gap(stack) - gap(isolated) < 0 always.  dN = grid error on an N x N grid of step
# h = 2 pi/(N a), Gamma cell with the dielectric head frozen at its optical limit
# (eps = 1+2 r0/L).  dN > 0 on coarse grids, < 0 on fine ones; dL + dN = 0 only at N*(L).
# Units: eV, angstrom; e2 = e^2/(4 pi eps0).
import numpy as np, mpmath as mp
from numpy import pi, sqrt, tanh, arctan, exp, log
from numpy.polynomial.legendre import leggauss
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

e2 = sc.e/(4*pi*sc.epsilon_0)*1e10
hb2m = sc.hbar**2/(2*sc.m_e)/sc.e*1e20
Ha = sc.physical_constants['Hartree energy in eV'][0]
a, r0, sigma, E0, L0, N0 = 3.0, 40.0, 2.0, 2.0, 15.0, 12
mass, w0, QMAX = 0.5, 4.0, 2.6

def panels(edges, n):
    x, w = leggauss(n)
    lo, hi = np.array(edges[:-1])[:, None], np.array(edges[1:])[:, None]
    return ((lo+hi)/2+(hi-lo)/2*x).ravel(), ((hi-lo)/2*w).ravel()

f = lambda q: exp(-(sigma*q)**2)
epsL = lambda L: 1+2*r0/L
u_iso = lambda q, r=r0: 1/(1+r*q)
u_stack = lambda q, L, r=r0: 1/sqrt(1+2*r*q/tanh(q*L)+(r*q)**2)
u_kz0 = lambda q, L: 1/(tanh(q*L/2)+r0*q)
def u_head(q, L):
    s = sqrt(epsL(L))
    return 1+2/pi*(arctan(pi/(L*q*s))/s-arctan(pi/(L*q)))

qr, wr = panels(np.r_[0, np.geomspace(1e-4, QMAX, 30)], 16)
th, wt = panels([0, pi/4], 24)
fr, wf = panels([0, .03, .1, .3, 1], 12)
step = lambda N: 2*pi/(N*a)
radial = lambda u: e2*np.sum(wr*f(qr)*u(qr))
def cell(u, N):                      # integral of W over the square Gamma cell
    R = step(N)/(2*np.cos(th))
    return e2*8/(2*pi)*np.sum(wt*R*(u(R[:, None]*fr) @ wf))
def lattice(u, N):                   # midpoint sum over all nonzero q+G
    h = step(N); n = int(QMAX/h)+1
    q = h*np.hypot(np.arange(1, n+1)[:, None], np.arange(0, n+1)[None, :])
    return e2*4*h*h/(2*pi)*np.sum(f(q)*u(q)/q)
I_iso = radial(u_iso)
dL = lambda L: radial(lambda q: u_stack(q, L))-I_iso
err_G = lambda L, N: cell(lambda q: u_head(q, L)-f(q)*u_stack(q, L), N)
def err_off(L, N):
    u = lambda q: u_stack(q, L)
    return lattice(u, N)-(radial(u)-cell(lambda q: f(q)*u(q), N))
dN = lambda L, N: err_G(L, N)+err_off(L, N)
total = lambda L, N: cell(lambda q: u_head(q, L), N)+lattice(lambda q: u_stack(q, L), N)-I_iso
total_kz0 = lambda L, N: cell(lambda q: u_head(q, L), N)+lattice(lambda q: u_kz0(q, L), N)-I_iso
trunc_naive = lambda N: cell(lambda q: 1+0*q, N)+lattice(u_iso, N)-I_iso
trunc_cured = lambda N: cell(lambda q: f(q)*u_iso(q), N)+lattice(u_iso, N)-I_iso
def dN_corr(L, N, up=None):          # exchange exact, only W - v sampled
    us = lambda q: u_stack(q, L)-1
    return cell(lambda q: u_head(q, L)-1, N)+lattice(up or us, N)-radial(us)

# quadrature rules
assert abs(I_iso-e2*quad(lambda q: f(q)*u_iso(q), 0, 6, points=[.01, .1, 1], epsabs=1e-12)[0]) < 1e-8
assert abs(cell(lambda q: 1+0*q, 7)-e2*4*log(1+sqrt(2))*step(7)/(2*pi)) < 1e-10

# addition plus removal energy of a charge coupled to a boson equals W_p(0) = -2 g^2/Omega
Om, g, nb = 5.0, 0.8, 60
b = np.diag(sqrt(np.arange(1, nb)), 1)
Eg = lambda dn: np.linalg.eigvalsh(Om*b.T@b+g*dn*(b+b.T))[0]
assert abs(Eg(1)+Eg(-1)-2*Eg(0)+2*g*g/Om) < 1e-10

# real-space finite stack, centre layer
al = r0/(2*pi)
for q in (0.01, 0.05, 0.2):
    idx = np.arange(401)
    v = 2*pi/q*exp(-q*L0*abs(idx[:, None]-idx[None, :]))
    W = np.linalg.solve(np.eye(401)+v*al*q*q, v[:, 200])
    assert abs(W[200]*q/(2*pi)-u_stack(q, L0)) < 1e-8

# plane-wave supercell dielectric matrix (tolerance set by the 1/G^2 tail)
def epsmat(q, kz, M, cut=False):
    G = 2*pi*np.arange(-M, M+1)/L0
    v = 4*pi/(q*q+(kz+G)**2)
    if cut: v = v*(1-exp(-q*L0/2)*np.cos(G*L0/2))
    s = sqrt(v)
    return np.eye(2*M+1)+np.outer(s, s)*al*q*q/L0, s
def u_pw(q, kz, cut=False):
    E, s = epsmat(q, kz, 200, cut)
    return s@np.linalg.solve(E, s)/L0*q/(2*pi), s@s/L0*q/(2*pi)
q = 0.1
avg = np.mean([u_pw(q, 2*pi/L0*((j+.5)/24-.5)) for j in range(24)], axis=0)
assert abs(avg[0]/u_stack(q, L0)-1) < 2e-3 and abs(avg[1]-1) < 2e-3
assert abs(u_pw(q, 0)[0]/u_kz0(q, L0)-1) < 2e-3
ut = u_pw(q, 0, True)
assert abs(ut[0]/u_iso(q)-1) < 2e-3 and abs(ut[1]-1) < 2e-3
for t in (0.3, 0.9, 1.5):            # optical limit: only the head is screened
    Ei = np.linalg.inv(epsmat(1e-5*np.sin(t), 1e-5*np.cos(t), 50)[0])
    assert abs(Ei[50, 50]-1/(1+(epsL(L0)-1)*np.sin(t)**2)) < 1e-5
    Ei[50, 50] = 1
    assert abs(Ei-np.eye(101)).max() < 1e-3
for q in (0.01, 0.1, 0.3):
    hd = quad(lambda k: 2*(1/(epsL(L0)*q*q+k*k)-1/(q*q+k*k)), 0, pi/L0, epsabs=1e-11, limit=200)[0]
    assert abs(2*hd*q/(2*pi)-(u_head(q, L0)-1)) < 1e-8

# inequalities
qs = np.geomspace(1e-4, 2, 400)
for L in (3., 10., 15., 60., 500.):
    assert np.all(u_stack(qs, L) <= u_iso(qs)+1e-12) and dL(L) < 0
    assert np.all(u_head(qs, L) >= epsL(L)**-.5-1e-12)
    assert np.all(u_stack(qs, L) <= epsL(L)**-.5+1e-12)
    assert np.all(u_kz0(qs, L) >= u_iso(qs)-1e-12)

# limits of the overscreening error (f = 1), y = qL, s = r0/L
y, wy = panels(np.r_[0, np.geomspace(1e-8, 40, 60)], 16)
D = lambda s: np.sum(wy*(u_iso(y, s)-u_stack(y, 1.0, s)))
assert abs(D(1e-3)/(1e-3*pi**2/12)-1) < 1e-2
assert abs(D(1e4)/(log(1e4/2)/2e4)-1) < 2e-3

# fine-grid laws from square-lattice zeta values
Z = lambda s: float(4*mp.zeta(s)*4**(-s)*(mp.zeta(s, .25)-mp.zeta(s, .75)))
C = Z(.5)+4*log(1+sqrt(2))
h = step(400); se = sqrt(epsL(L0))
assert abs(dN(L0, 400)/(e2*C*h/(2*pi*se))-1) < 1e-2
assert abs(dN_corr(L0, 400)/(-e2*C*h*(1-1/se)/(2*pi))-1) < 1e-2
tc = lattice(lambda q: u_iso(q)-1, 400)-radial(lambda q: u_iso(q)-1)
assert abs(tc/(e2*r0*h*h/(2*pi)*(1+Z(-.5)*r0*h))-1) < 2e-3
grow = total_kz0(L0, 400)-total_kz0(L0, 200)
law = e2*(2*log(2)/(L0*epsL(L0))-4*log(1+sqrt(2))*h/(2*pi*se))
assert abs(grow/law-1) < 1e-2
assert abs(log(err_G(L0, 200)/err_G(L0, 400))/log(2)-3) < 0.05

# recoil and frequency dependence on the imaginary axis
tt = np.arange(log(1e-6), log(1e7), 0.3); nu = exp(tt)
def dyn(u):
    def ud(q):
        Q = np.asarray(q)[..., None]; d = hb2m/mass*Q**2
        du = u(Q, r0/(1+(nu/w0)**2))-u(Q, r0)
        return u(q, r0)+2/pi*0.3*np.sum(du*nu*d/(d*d+nu*nu), axis=-1)
    return ud
qq = np.array([.01, .1, .5, 1.]); Op = w0*sqrt(1+r0*qq); dl = hb2m/mass*qq**2
assert abs(dyn(u_iso)(qq)-(1+(u_iso(qq)-1)*Op/(Op+dl))).max() < 1e-5
ud_s = dyn(lambda q, r: u_stack(q, L0, r)); Id = radial(dyn(u_iso))
dL_dyn = radial(ud_s)-Id
tot_dyn = lambda N: cell(lambda q: u_head(q, L0), N)+lattice(ud_s, N)-Id
Ns_dyn = brentq(tot_dyn, 5, 40, xtol=1e-3)
assert dL_dyn < 0 and tot_dyn(N0)-dL_dyn > 0

# cancellation and its fragility
Nstar = lambda L: brentq(lambda N: total(L, N), 4, 80, xtol=1e-4)
Ns = Nstar(L0); Nsign = brentq(lambda N: dN(L0, N), 8, 60, xtol=1e-4)
Ns_x = brentq(lambda N: dL(L0)+dN_corr(L0, N), 6, 40, xtol=1e-4)
assert Ns < Nsign and abs(Ns-Ns_dyn) < 1.5
assert abs(total(L0, round(Ns))) < abs(dL(L0))/3
assert total(L0, 48) < dL(L0) and total(60., N0) > abs(dL(L0))
Nl, Ll = (6, 9, 12, 18, 24, 48), (10., 15., 20., 30., 60.)
for N in Nl:
    assert err_G(L0, N) > 0 > err_off(L0, N) and dN_corr(L0, N) > 0
    assert total_kz0(L0, N) > total(L0, N)
assert np.all(np.diff([total(L, N0) for L in Ll]) > 0)
assert abs(total(1e5, N0)-trunc_naive(N0)) < 2e-3
assert abs(trunc_cured(N0)) < trunc_naive(N0)/5
mixed = dN_corr(L0, N0, lambda q: u_kz0(q, L0)-1/tanh(q*L0/2))
assert mixed < dN_corr(L0, N0)-0.1

gap = E0+I_iso
print(f"a = {a} A, r0 = {r0} A, sigma = {sigma} A, E0 = {E0} eV, L = {L0} A, N = {N0}")
print(f"recoil check: mass = {mass} m_e, w0 = {w0} eV")
print(f"e2 = {e2:.4f} eV A, hbar^2/2m_e = {hb2m:.4f} eV A^2")
print(f"h = {step(N0):.4f} 1/A, hL = {step(N0)*L0:.3f}, r0 h = {step(N0)*r0:.3f}")
print(f"eps = {epsL(L0):.4f}, eps^-1/2 = {1/se:.4f}")
print(f"Z(1/2) = {Z(.5):.4f}, 4 ln(1+sqrt2) = {4*log(1+sqrt(2)):.4f}, C = {C:.4f}, Z(-1/2) = {Z(-.5):.4f}")
qe = step(N0)/2
print(f"at q = h/2 = {qe:.4f} 1/A: u_iso {u_iso(qe):.4f}, u_stack {u_stack(qe, L0):.4f}, u_head {u_head(qe, L0):.4f}")
print(f"isolated long-wavelength term = {I_iso:.4f} eV")
print(f"isolated converged gap = {gap:.4f} eV = {gap/Ha:.5f} Ha")
print(f"overscreening dL = {dL(L0):.4f} eV = {dL(L0)/Ha:.5f} Ha")
print(f"Gamma-cell error = {err_G(L0, N0):.4f} eV")
print(f"  of which from freezing f = {cell(lambda q: (1-f(q))*u_head(q, L0), N0):.4f} eV")
print(f"other-cell error = {err_off(L0, N0):.4f} eV")
print(f"undersampling dN = {dN(L0, N0):.4f} eV = {dN(L0, N0)/Ha:.5f} Ha")
print(f"untruncated coarse gap = {gap+total(L0, N0):.4f} eV = {(gap+total(L0, N0))/Ha:.5f} Ha")
print(f"untruncated k-converged gap = {gap+dL(L0):.4f} eV")
print(f"cancelling N* = {Ns:.2f}, sign change of dN at N = {Nsign:.2f}")
print("N scan at L = 15 A (eV): N, Gamma, other, dN, total, total NxNx1, trunc eps=1, trunc cured")
for N in Nl:
    print(f"{N:3d} {err_G(L0, N):7.4f} {err_off(L0, N):7.4f} {dN(L0, N):7.4f} {total(L0, N):7.4f} "
          f"{total_kz0(L0, N):7.4f} {trunc_naive(N):7.4f} {trunc_cured(N):7.4f}")
print("L scan at N = 12: L (A), eps, dL (eV), dN (eV), total (eV), N*")
for L in Ll:
    print(f"{L:4.0f} {epsL(L):6.3f} {dL(L):7.4f} {dN(L, N0):7.4f} {total(L, N0):7.4f} {Nstar(L):6.2f}")
print(f"N = 400: dN = {1e3*dN(L0, 400):.4f} meV, fine-grid law = {1e3*e2*C*h/(2*pi*se):.4f} meV")
print(f"NxNx1 growth from N = 200 to 400 = {grow:.4f} eV, law = {law:.4f} eV")
print(f"exchange exact: dN = {dN_corr(L0, N0):.4f} eV, N* = {Ns_x:.2f}")
print(f"exchange exact, correlation at kz = 0: dN = {mixed:.4f} eV")
print(f"with recoil: dL = {dL_dyn:.4f} eV, dN = {tot_dyn(N0)-dL_dyn:.4f} eV, "
      f"total = {tot_dyn(N0):.4f} eV, N* = {Ns_dyn:.2f}")
print("finished without a failed check")
```

It prints:

```
a = 3.0 A, r0 = 40.0 A, sigma = 2.0 A, E0 = 2.0 eV, L = 15.0 A, N = 12
recoil check: mass = 0.5 m_e, w0 = 4.0 eV
e2 = 14.3996 eV A, hbar^2/2m_e = 3.8100 eV A^2
h = 0.1745 1/A, hL = 2.618, r0 h = 6.981
eps = 6.3333, eps^-1/2 = 0.3974
Z(1/2) = -3.9003, 4 ln(1+sqrt2) = 3.5255, C = -0.3748, Z(-1/2) = -0.2288
at q = h/2 = 0.0873 1/A: u_iso 0.2227, u_stack 0.2169, u_head 0.4440
isolated long-wavelength term = 1.0035 eV
isolated converged gap = 3.0035 eV = 0.11038 Ha
overscreening dL = -0.1479 eV = -0.00544 Ha
Gamma-cell error = 0.1661 eV
  of which from freezing f = 0.0080 eV
other-cell error = -0.0463 eV
undersampling dN = 0.1199 eV = 0.00440 Ha
untruncated coarse gap = 2.9755 eV = 0.10935 Ha
untruncated k-converged gap = 2.8556 eV
cancelling N* = 11.17, sign change of dN at N = 23.48
N scan at L = 15 A (eV): N, Gamma, other, dN, total, total NxNx1, trunc eps=1, trunc cured
  6  0.7085 -0.0531  0.6554  0.5075  0.5076  2.0063 -0.0532
  9  0.3119 -0.0500  0.2619  0.1140  0.1150  1.1823 -0.0503
 12  0.1661 -0.0463  0.1199 -0.0281 -0.0244  0.7955 -0.0473
 18  0.0635 -0.0386  0.0249 -0.1230 -0.1089  0.4387 -0.0420
 24  0.0304 -0.0317 -0.0013 -0.1492 -0.1197  0.2787 -0.0377
 48  0.0045 -0.0162 -0.0117 -0.1596 -0.0521  0.0809 -0.0265
L scan at N = 12: L (A), eps, dL (eV), dN (eV), total (eV), N*
  10  9.000 -0.1953  0.0633 -0.1320   8.38
  15  6.333 -0.1479  0.1199 -0.0281  11.17
  20  5.000 -0.1182  0.1741  0.0559  13.77
  30  3.667 -0.0826  0.2696  0.1870  18.61
  60  2.333 -0.0394  0.4600  0.4206  31.34
N = 400: dN = -1.7821 meV, fine-grid law = -1.7870 meV
NxNx1 growth from N = 200 to 400 = 0.1933 eV, law = 0.1933 eV
exchange exact: dN = 0.2585 eV, N* = 16.20
exchange exact, correlation at kz = 0: dN = -0.0159 eV
with recoil: dL = -0.1482 eV, dN = 0.1177 eV, total = -0.0304 eV, N* = 11.09
finished without a failed check
```
